**Recovering a sheet's screening length and its substrate's permittivity**

For a thin insulating sheet on a substrate with vacuum above, the program tests ε(q) = (1 + ε_s)/2 + r₀q, where q is the in-plane wavevector, r₀ the vacuum screening length and ε_s the substrate permittivity. The values 4.0 at 0.4 nm⁻¹ and 6.4 at 1.0 nm⁻¹ give r₀ = 4.0 nm and ε_s = 3.8. The program asserts that a finite-element solution of Poisson's equation for a very thin slab agrees with the linear law at three wavevectors, and that the slope is unchanged when the substrate is replaced by vacuum. It also asserts the bounds on the effect of data errors, and the formulas for a slab of finite thickness, a vacuum gap and free carriers. For the chosen parameters, a 0.6 nm slab read with the thin-sheet law gives an apparent r₀ of 2.88 nm, and a 0.3 nm gap gives 3.37 nm. The carrier shifts, labelled "upper" in the output, are long-wavelength estimates for non-interacting carriers; they reach 1 percent of the first value near 5 × 10⁹ cm⁻².

## Verification by program

```python
# Result under test: a thin polarizable sheet on a substrate, vacuum above, has
#   eps(q) = (1 + eps_s)/2 + r0*q,
# so two values of eps(q) give r0 and eps_s.
# q: in-plane wavevector (1/nm); r0: vacuum screening length (nm);
# eps_s: substrate permittivity; eps(q): bare potential / total potential,
# both taken in the sheet for a charge placed in the sheet.
# Lengths are in nm, energies in eV, carrier densities in 1/nm^2 internally.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq


def recover(wavevectors, values):
    """Screening length, mean surrounding permittivity, substrate permittivity."""
    slope = (values[1] - values[0]) / (wavevectors[1] - wavevectors[0])
    intercept = values[0] - slope * wavevectors[0]
    return slope, intercept, 2 * intercept - 1


def sheet_epsilon(q, length, substrate):
    return (1 + substrate) / 2 + length * q


def layer_load(q, thickness, par, perp, outer):
    """Load presented by a layer backed by a medium of load 'outer'."""
    e_mean = np.sqrt(par * perp)
    t = np.tanh(q * thickness * np.sqrt(par / perp))
    return e_mean * (outer + e_mean * t) / (e_mean + outer * t)


def poisson_epsilon(q, core, inner_par, inner_perp, substrate, load=0.0):
    """Finite-element Poisson solution for a unit charge sheet at z = 0.

    Material (inner_par, inner_perp) fills |z| < core; the substrate lies
    below it and vacuum above. 'load' is extra screening charge at z = 0
    per unit potential, in units of the vacuum permittivity.
    """
    half = np.concatenate([np.linspace(0, core, 61),
                           core + np.geomspace(1e-5, 60, 3000)])
    z = np.concatenate([-half[:0:-1], half])
    h = np.diff(z)
    mid = (z[1:] + z[:-1]) / 2
    outside = np.where(mid < 0, substrate, 1.0)
    inside = np.abs(mid) < core
    par = np.where(inside, inner_par, outside)
    perp = np.where(inside, inner_perp, outside)
    diagonal = np.zeros(len(z))
    element = perp / h + par * q**2 * h / 3
    diagonal[:-1] += element
    diagonal[1:] += element
    centre = len(half) - 1
    diagonal[centre] += load
    banded = np.zeros((2, len(z)))
    banded[0, 1:] = -perp / h + par * q**2 * h / 6
    banded[1] = diagonal
    source = np.zeros(len(z))
    source[centre] = 1.0
    potential = solveh_banded(banded, source)[centre]
    return 1 / (2 * q * potential)


# ---- data and recovery ----
q_data = np.array([0.4, 1.0])
eps_data = np.array([4.0, 6.4])
r0, kappa, eps_s = recover(q_data, eps_data)
assert abs(r0 - 4.0) < 1e-10 and abs(eps_s - 3.8) < 1e-10

# ---- linear law against Poisson's equation with a very thin slab ----
def thin_slab(q, thickness, substrate):
    return poisson_epsilon(q, thickness / 2, 1 + 2 * r0 / thickness, 1.0,
                           substrate)


thin = 2e-4
q_third = 0.7
# Tolerance covers the finite slab thickness; its error is tested below.
for q in (*q_data, q_third):
    assert abs(thin_slab(q, thin, eps_s) / sheet_epsilon(q, r0, eps_s) - 1) < 1e-3
error_thick = thin_slab(1.0, 10 * thin, eps_s) - sheet_epsilon(1.0, r0, eps_s)
error_thin = thin_slab(1.0, thin, eps_s) - sheet_epsilon(1.0, r0, eps_s)
assert 9 < error_thick / error_thin < 11
poisson_data = [thin_slab(q, thin, eps_s) for q in q_data]
poisson_fit = recover(q_data, poisson_data)
assert abs(poisson_fit[0] - r0) < 0.01 and abs(poisson_fit[2] - eps_s) < 0.01
# With vacuum on both sides the slope stays and the intercept becomes one.
vacuum_fit = recover(q_data, [thin_slab(q, thin, 1.0) for q in q_data])
assert abs(vacuum_fit[0] - r0) < 0.01 and abs(vacuum_fit[1] - 1) < 0.01

# ---- rounding of the data ----
delta = 0.05
corners = np.array([recover(q_data, eps_data + delta * np.array(s))
                    for s in product((-1, 1), repeat=2)])
r0_error = np.max(np.abs(corners[:, 0] - r0))
eps_s_error = np.max(np.abs(corners[:, 2] - eps_s))
q_gap = q_data[1] - q_data[0]
assert abs(r0_error - 2 * delta / q_gap) < 1e-10
assert abs(eps_s_error - 2 * delta * q_data.sum() / q_gap) < 1e-10

# ---- finite thickness: slab with the same small-q mid-plane slope in vacuum ----
thickness, perp_slab = 0.6, 6.0
par_slab = 2 * r0 / thickness + 1 / perp_slab


def slab_epsilon(q, substrate):
    return (layer_load(q, thickness / 2, par_slab, perp_slab, 1.0)
            + layer_load(q, thickness / 2, par_slab, perp_slab, substrate)) / 2


for q in q_data:
    numeric = poisson_epsilon(q, thickness / 2, par_slab, perp_slab, eps_s)
    assert abs(numeric / slab_epsilon(q, eps_s) - 1) < 1e-4
small_q = np.array([1e-4, 2e-4])
slab_vacuum_slope = recover(small_q, slab_epsilon(small_q, 1.0))[0]
assert abs(slab_vacuum_slope - r0) < 0.01
slab_values = slab_epsilon(q_data, eps_s)
slab_fit = recover(q_data, slab_values)
q_low = q_data / 10
slab_low_fit = recover(q_low, slab_epsilon(q_low, eps_s))

# ---- vacuum gap between a thin sheet and the substrate ----
gap = 0.3
gap_values = (1 + layer_load(q_data, gap, 1.0, 1.0, eps_s)) / 2 + r0 * q_data
for q, value in zip(q_data, gap_values):
    numeric = poisson_epsilon(q, gap, 1.0, 1.0, eps_s, load=2 * r0 * q**2)
    assert abs(numeric / value - 1) < 1e-4
gap_fit = recover(q_data, gap_values)

# ---- free carriers ----
temperature, mass_ratio, degeneracy = 300.0, 0.5, 4
kt = const.k * temperature / const.e
states = (degeneracy * mass_ratio * const.m_e / (2 * np.pi * const.hbar**2)
          * const.e * 1e-18)
coulomb = const.e / (2 * const.epsilon_0) * 1e9


def compressibility(density):
    return -states * np.expm1(-density / (states * kt))


def carrier_shift(density, q):
    return coulomb * compressibility(density) / q


def density_by_quadrature(mu):
    return states * quad(lambda e: 1 / (np.exp((e - mu) / kt) + 1),
                         0, 40 * kt, epsabs=1e-13, epsrel=1e-11)[0]


n_on, n_low = 1e-2, 1e-4
mu_on = kt * np.log(np.expm1(n_on / (states * kt)))
step = 1e-4
slope_n = (density_by_quadrature(mu_on + step)
           - density_by_quadrature(mu_on - step)) / (2 * step)
assert abs(density_by_quadrature(mu_on) / n_on - 1) < 1e-6
assert abs(slope_n / compressibility(n_on) - 1) < 1e-4
q1 = q_data[0]
screening_q = coulomb * compressibility(n_on)
doped = poisson_epsilon(q1, thin / 2, 1 + 2 * r0 / thin, 1.0, eps_s,
                        load=2 * screening_q)
assert abs(doped / (eps_data[0] + carrier_shift(n_on, q1)) - 1) < 1e-3
n_percent = brentq(lambda n: carrier_shift(n, q1) - 0.01 * eps_data[0],
                   1e-8, 1e-2, xtol=1e-14)

# ---- substrate at optical frequency, and size of the Brillouin zone ----
eps_optical = 2.1
optical_values = sheet_epsilon(q_data, r0, eps_optical)
lattice = 0.32
zone_corner = 4 * np.pi / (3 * lattice)

# ---- output ----
print(f"Data: eps = {eps_data[0]:.1f} at {q_data[0]:.1f} 1/nm, "
      f"{eps_data[1]:.1f} at {q_data[1]:.1f} 1/nm")
print(f"Vacuum screening length r0 = {r0:.2f} nm")
print(f"Sheet polarizability / eps0 = {2 * r0:.2f} nm")
print(f"Mean surrounding permittivity kappa = {kappa:.2f}")
print(f"Substrate permittivity = {eps_s:.2f}")
print(f"Supported crossover length r0/kappa = {r0 / kappa:.3f} nm")
print(f"Crossover wavevector kappa/r0 = {kappa / r0:.3f} 1/nm")
print(f"Sheet terms r0*q = {r0 * q_data[0]:.2f}, {r0 * q_data[1]:.2f}")
print(f"Predicted eps at {q_third:.1f} 1/nm = "
      f"{sheet_epsilon(q_third, r0, eps_s):.2f}")
print(f"Poisson, slab {thin:.0e} nm: eps at 0.4, 0.7, 1.0 1/nm = "
      f"{poisson_data[0]:.4f}, {thin_slab(q_third, thin, eps_s):.4f}, "
      f"{poisson_data[1]:.4f}")
print(f"Recovered from Poisson values: r0 = {poisson_fit[0]:.3f} nm, "
      f"substrate = {poisson_fit[2]:.3f}")
print(f"Poisson, vacuum both sides: r0 = {vacuum_fit[0]:.3f} nm, "
      f"kappa = {vacuum_fit[1]:.3f}")
print(f"Data error +-{delta:.2f}: r0 +-{r0_error:.3f} nm, "
      f"substrate +-{eps_s_error:.3f}")
print(f"Slab: thickness {thickness:.1f} nm, in-plane {par_slab:.2f}, "
      f"out-of-plane {perp_slab:.1f}")
print(f"Slab eps at the two wavevectors = {slab_values[0]:.3f}, "
      f"{slab_values[1]:.3f}")
print(f"Slab apparent r0 = {slab_fit[0]:.2f} nm, "
      f"substrate = {slab_fit[2]:.2f}")
print(f"Slab at {q_low[0]:.2f} and {q_low[1]:.2f} 1/nm: apparent r0 = "
      f"{slab_low_fit[0]:.2f} nm, substrate = {slab_low_fit[2]:.2f}")
print(f"Gap {gap:.1f} nm: eps at the two wavevectors = "
      f"{gap_values[0]:.3f}, {gap_values[1]:.3f}")
print(f"Gap apparent r0 = {gap_fit[0]:.2f} nm, substrate = {gap_fit[2]:.2f}")
print(f"Carriers: T = {temperature:.0f} K, kT = {kt:.5f} eV, "
      f"mass = {mass_ratio:.1f} m_e, degeneracy = {degeneracy}")
print(f"Density of states = {states:.3f} 1/(eV nm^2)")
print(f"e^2/(2 eps0) = {coulomb:.3f} eV nm")
for density in (n_low, n_on):
    print(f"Carrier density {density * 1e14:.0e} 1/cm^2: upper shift of eps "
          f"at {q1:.1f} 1/nm = {carrier_shift(density, q1):.3f}")
print(f"Density for a 1 percent shift at {q1:.1f} 1/nm = "
      f"{n_percent * 1e14:.2e} 1/cm^2")
print(f"Optical substrate permittivity {eps_optical:.1f}: eps = "
      f"{optical_values[0]:.2f}, {optical_values[1]:.2f}")
print(f"Zone-corner wavevector for lattice constant {lattice:.2f} nm = "
      f"{zone_corner:.1f} 1/nm")
print("no test failed")
```

It prints:

```
Data: eps = 4.0 at 0.4 1/nm, 6.4 at 1.0 1/nm
Vacuum screening length r0 = 4.00 nm
Sheet polarizability / eps0 = 8.00 nm
Mean surrounding permittivity kappa = 2.40
Substrate permittivity = 3.80
Supported crossover length r0/kappa = 1.667 nm
Crossover wavevector kappa/r0 = 0.600 1/nm
Sheet terms r0*q = 1.60, 4.00
Predicted eps at 0.7 1/nm = 5.20
Poisson, slab 2e-04 nm: eps at 0.4, 0.7, 1.0 1/nm = 3.9995, 5.1989, 6.3978
Recovered from Poisson values: r0 = 3.997 nm, substrate = 3.801
Poisson, vacuum both sides: r0 = 3.999 nm, kappa = 1.000
Data error +-0.05: r0 +-0.167 nm, substrate +-0.233
Slab: thickness 0.6 nm, in-plane 13.50, out-of-plane 6.0
Slab eps at the two wavevectors = 3.789, 5.515
Slab apparent r0 = 2.88 nm, substrate = 4.27
Slab at 0.04 and 0.10 1/nm: apparent r0 = 3.60 nm, substrate = 3.80
Gap 0.3 nm: eps at the two wavevectors = 3.448, 5.471
Gap apparent r0 = 3.37 nm, substrate = 3.20
Carriers: T = 300 K, kT = 0.02585 eV, mass = 0.5 m_e, degeneracy = 4
Density of states = 4.177 1/(eV nm^2)
e^2/(2 eps0) = 9.048 eV nm
Carrier density 1e+10 1/cm^2: upper shift of eps at 0.4 1/nm = 0.087
Carrier density 1e+12 1/cm^2: upper shift of eps at 0.4 1/nm = 8.357
Density for a 1 percent shift at 0.4 1/nm = 4.57e+09 1/cm^2
Optical substrate permittivity 2.1: eps = 3.15, 5.55
Zone-corner wavevector for lattice constant 0.32 nm = 13.1 1/nm
no test failed
```
